# The atomic charge gap of a degenerate t2g shell

## Problem

A transition-metal ion has three degenerate t2g orbitals, $m=1,2,3$. Its electrons interact through the Kanamori Hamiltonian

$$
\begin{aligned}
H={}&U\sum_m n_{m\uparrow}n_{m\downarrow}+U'\sum_{m\ne m'}n_{m\uparrow}n_{m'\downarrow}+(U'-J)\sum_{m<m',\sigma}n_{m\sigma}n_{m'\sigma}\\
&-J\sum_{m\ne m'}c^\dagger_{m\uparrow}c_{m\downarrow}c^\dagger_{m'\downarrow}c_{m'\uparrow}+J\sum_{m\ne m'}c^\dagger_{m\uparrow}c^\dagger_{m\downarrow}c_{m'\downarrow}c_{m'\uparrow},
\end{aligned}
$$

with $U'=U-2J$ and $J>0$. Let $E(N)$ be the lowest energy with $N$ electrons. Moving one electron between two distant, identical ions costs the atomic charge gap

$$\Delta(N)=E(N+1)+E(N-1)-2E(N).$$

A common orbital energy $\varepsilon$ adds $\varepsilon[(N+1)+(N-1)-2N]=0$ and is omitted. Find $\Delta$ for d1, d2 and d3 ions, and evaluate it for $U=5.0$ eV and $J=0.6$ eV.

## A tempting solution

Hund's rule aligns the spins. Two parallel electrons in different orbitals repel with energy $U'-J=U-3J$, and $N$ electrons form $N(N-1)/2$ pairs, so

$$E(N)\overset{?}{=}(U-3J)\frac{N(N-1)}2 .$$

Since $(N+1)N/2+(N-1)(N-2)/2-N(N-1)=1$, the gap would be $U-3J=3.2$ eV for all three ions.

## Where it fails

The formula for $E(N)$ assumes that all electrons can have parallel spins in different orbitals. Three orbitals allow this up to $N=3$. The gap of d3 also needs $E(4)$, and the fourth electron must enter an occupied orbital with reversed spin. It meets one electron in its own orbital, at cost $U$, and two of opposite spin in the other orbitals, at cost $U'$ each. The tempting formula charged $3(U'-J)$, which is too little by

$$U+2U'-3(U'-J)=U-U'+3J=5J .$$

This locates the fault, but it does not prove that these determinants have the lowest energies, because spin flips and pair hopping could lower other states. The full spectrum settles that.

## The spectrum

**One tensor for all five terms.** Write

$$H=\tfrac12\sum_{abcd,\sigma\sigma'}(ab|cd)\,c^\dagger_{a\sigma}c^\dagger_{c\sigma'}c_{d\sigma'}c_{b\sigma},$$

$$(ab|cd)=U'\delta_{ab}\delta_{cd}+J(\delta_{ac}\delta_{bd}+\delta_{ad}\delta_{bc}).$$

The first part gives $U'$ for every pair of electrons. The second gives pair hopping for different orbitals and an extra $J$ for two electrons in one orbital. The third gives another $J$ in one orbital, $-J$ for parallel spins in different orbitals, and the spin flip, whose minus sign comes from reordering the operators. The same-orbital total is $U'+2J=U$, as required.

Define $E_{ab}=\sum_\sigma c^\dagger_{a\sigma}c_{b\sigma}$. Moving $c_{b\sigma}$ to the left past $c_{d\sigma'}$ and $c^\dagger_{c\sigma'}$ gives

$$H=\tfrac12\sum_{abcd}(ab|cd)\left(E_{ab}E_{cd}-\delta_{bc}E_{ad}\right).$$

In the last term, $\sum_b(ab|bd)=(U'+J+3J)\delta_{ad}$; the factor 3 counts the orbitals. Therefore

$$H=\tfrac12U'N^2+\tfrac J2\sum_{ab}(E_{ab}E_{ab}+E_{ab}E_{ba})-\tfrac12(U'+4J)N. \tag{1}$$

**Orbital angular momentum.** The three orbitals carry an effective angular momentum $L_c=-i\sum_{ab}\epsilon_{cab}E_{ab}$, equal to 1 for one electron. Using $\sum_c\epsilon_{cab}\epsilon_{ca'b'}=\delta_{aa'}\delta_{bb'}-\delta_{ab'}\delta_{ba'}$ and $(-i)^2=-1$,

$$L^2=\sum_{ab}(E_{ab}E_{ba}-E_{ab}E_{ab}). \tag{2}$$

**Spin.** For individual electrons, $E_{ab}=\sum_i|a\rangle\langle b|_i$. In $\sum_{ab}E_{ab}E_{ba}$, the terms with both operators on the same electron give 3 per electron. For two different electrons, $\sum_{ab}|a\rangle\langle b|_i\,|b\rangle\langle a|_j$ exchanges their orbitals. Antisymmetry makes this equal to minus the spin exchange, which is $\tfrac12+2\,\mathbf s_i\cdot\mathbf s_j$. Each pair occurs twice, and $2\sum_{i<j}\mathbf s_i\cdot\mathbf s_j=S^2-\tfrac34N$, so

$$
\begin{aligned}
\sum_{ab}E_{ab}E_{ba}&=3N-2\left[\frac{N(N-1)}4+S^2-\frac{3N}4\right]\\
&=5N-\frac{N^2}2-2S^2. 
\end{aligned}\tag{3}
$$

**Result.** Equation (2) turns the $J/2$ term of (1) into $J\sum E_{ab}E_{ba}-\tfrac J2L^2$. Inserting (3),

$$H=\tfrac12U'N(N-1)-\tfrac12JN^2+3JN-2JS^2-\tfrac J2L^2 .$$

Finally $-\tfrac12JN^2=-\tfrac12JN(N-1)-\tfrac12JN$ and $U'-J=U-3J$, hence

$$\boxed{H=(U-3J)\frac{N(N-1)}2+\frac52JN-2JS^2-\frac J2L^2}$$

Here $S^2$ and $L^2$ are operators with eigenvalues $S(S+1)$ and $L(L+1)$.

## Ground states and gaps

At fixed $N$, only the last two terms distinguish the states.

- **Two electrons.** A spin triplet needs an antisymmetric orbital state, $L=1$. A singlet needs a symmetric one, $L=2$ or 0. The last two terms give $-5J$ for $^3P$, $-3J$ for $^1D$ and 0 for $^1S$.
- **Three electrons.** With two spins up and one down, the up pair has $L=1$ and the down electron has $L=1$, which combine to $L=2,1,0$. The $L=0$ state belongs to the quartet with one electron in each orbital. The terms are $^4S$ at $-\tfrac{15}2J$, $^2D$ at $-\tfrac92J$ and $^2P$ at $-\tfrac52J$.
- **Four and five electrons.** These are two holes and one hole, with the same $S$ and $L$ as two electrons and one electron.

For $J>0$ the ground terms are therefore $^3P$ for $N=2,4$ and $^4S$ for $N=3$. The energies are

$$
\begin{aligned}
E(0)&=E(1)=0,\\
E(2)&=(U-3J)+5J-5J=U-3J,\\
E(3)&=3(U-3J)+\tfrac{15}2J-\tfrac{15}2J=3U-9J,\\
E(4)&=6(U-3J)+10J-5J=6U-13J .
\end{aligned}
$$

The gaps follow:

$$
\begin{aligned}
\Delta(1)&=(U-3J)+0-0=U-3J,\\
\Delta(2)&=(3U-9J)+0-2(U-3J)=U-3J,\\
\Delta(3)&=(6U-13J)+(U-3J)-2(3U-9J)=U+2J .
\end{aligned}
$$

The excess of d3 is the $5J$ found above. Past half filling the smaller gap returns: $E(5)=10(U-3J)+\tfrac{25}2J-\tfrac52J=10U-20J$, so $\Delta(4)=(10U-20J)+(3U-9J)-2(6U-13J)=U-3J$. In d4 the initial ion has already paid for a spin pair.

Dropping spin flips and pair hopping leaves these gaps unchanged. Those terms have no diagonal elements, so each determinant's energy in the reduced model is an expectation value of the full $H$ and cannot lie below $E(N)$. The determinants counted earlier reach $E(N)$ up to $N=4$. For $N=5$ every determinant has the energy $2U+4U'+4(U'-J)=10U-20J=E(5)$.

## Numbers and limits

For the given values, $E(2)=3.2$, $E(3)=9.6$ and $E(4)=22.2$ eV. Thus

$$\Delta(1)=\Delta(2)=5.0-1.8=3.2\ \text{eV},$$

$$\Delta(3)=22.2+3.2-19.2=6.2\ \text{eV}.$$

Diagonalizing the five-term Hamiltonian gives the same values, as the numerical output shows.

If $U<3J$, the d1 and d2 gaps are negative. Two d1 ions would then lower their energy by becoming d0 and d2, so a uniform valence would be unstable in this atomic model.

The sign of $J$ matters too. For $J<0$ the lowest terms are $^1S$ and $^2P$, with $E(2)=U+2J$, $E(3)=3U-4J$ and $E(4)=6U-8J$. The gaps become $U+2J$, $U-8J$ and $U+2J$. For $J=-0.6$ eV they are 3.8, 9.8 and 3.8 eV, so among these three ions the large gap moves from d3 to d2.

## When the eg orbitals interfere

A real d shell has two more orbitals, the eg pair, higher by $10Dq$. The fourth electron can avoid spin pairing by entering one of them. Let $K$ be its repulsion minus exchange with three parallel t2g electrons. This high-spin state has energy $3(U-3J)+10Dq+K$. Without mixing of configurations, the paired t2g state is lower if

$$10Dq>(6U-13J)-(3U-9J)-K=3U-4J-K .$$

To evaluate $K$, take a spherical atomic Coulomb interaction with Slater integrals in the ratio $F^4/F^2=0.625$, fitted to the chosen $U$ and $J$. Then $K=10.40$ eV and the threshold is $15.0-2.4-10.4=2.2$ eV. Diagonalizing the five-orbital shell lowers it to 2.05 eV, because mixing lowers the paired state. The value depends on the assumed ratio: it is 1.96 eV for $F^4/F^2=0.55$ and 2.14 eV for 0.70.

With $10Dq=1.8$ eV, a rough value for an early 3d oxide, the d4 ion is therefore high-spin. The margin is only about 0.25 eV, so a moderately larger splitting would make it low-spin. Before mixing, the d3 gap is

$$(9.60+1.80+10.40)+3.20-2(9.60)=5.80\ \text{eV}.$$

Mixing with eg configurations also lowers $E(2)$ by 0.11 eV, giving 5.70 eV, or 0.50 eV below the t2g result. The same lowering changes the d1 gap to 3.09 eV and, since $E(2)$ enters twice with a minus sign, the d2 gap to 3.41 eV. The equality of d1 and d2 thus belongs to the isolated t2g shell.

A second set, roughly of 4d character, has $U=3.0$, $J=0.3$ and $10Dq=3.5$ eV. Its d4 ion is low-spin, and the full-shell d3 gap is 3.55 eV against $U+2J=3.60$ eV. Without spin-orbit coupling, the t2g formula is good to about 0.05 eV here. That coupling is not small in 4d ions: a constant of 0.1 eV puts the full-shell d3 gap about 0.2 eV below $U+2J$.

## Relation to real oxides

The first parameter set lies in the rough regime of early 3d oxides. Formal valence makes vanadium d1 in VO₂ and d2 in V₂O₃, while chromium is d3 in Cr₂O₃. The atomic gaps are not the gaps of these solids, where electrons also hop between ions. If hopping broadens both the electron-removal and electron-addition levels into bands of width $W$, their facing edges approach by about $W$. With a rough $W=2$ eV this estimate leaves 1.2 eV for d1 and d2 and 4.2 eV for d3 in the t2g model. Starting from the full-shell gaps, it leaves 1.1, 1.4 and 3.7 eV for d1, d2 and d3. This estimate shows the ordering but cannot decide between metal and insulator, because orbital degeneracy increases the kinetic energy of an added electron or hole. A Gutzwiller treatment of three semicircular bands with $W=2$ eV, a method that tends to overestimate the critical $U$, leaves d1 metallic and d2 barely metallic at these $U$ and $J$, with only d3 clearly insulating. In experiment, V₂O₃ is a metal at room temperature and VO₂ is one above about 340 K, while Cr₂O₃ is a wide-gap insulator. In VO₂, the pairing of vanadium atoms in the insulating phase adds physics that a single ion lacks.

Oxygen sets another limit. Suppose that, before any band broadening, moving an electron from oxygen to the metal costs roughly 5 eV, held equal for all three ions. That process then lies 1.2 eV below the unbroadened t2g value of 6.2 eV for d3, and 0.7 eV below the full-shell value of 5.70 eV. In this comparison of unbroadened levels, the lowest charge excitation of d3 involves oxygen, and the metal-to-metal process does not set the gap. For d1 and d2 the metal-to-metal process remains the cheaper one.

Smaller effects can be sized at the same $U$ and $J$. In the isolated t2g shell, lowering one orbital by $\delta=0.2$ eV shifts $E(1)$, $E(2)$ and $E(3)$ by $-\delta$ and $E(4)$ by $-2\delta$, so the three gaps change by $+0.2$, 0 and $-0.2$ eV. A spin-orbit constant of 0.03 eV changes these t2g gaps by less than 0.05 eV. In the high-spin d4 ion found above for $10Dq=1.8$ eV, the fourth electron is in an eg orbital instead. Lowering one t2g orbital alone by the same 0.2 eV, with the eg levels held fixed, then shifts $E(4)$ by only $-\delta$, and the d3 gap hardly changes. The paired state falls by about $2\delta$, so the high-spin margin shrinks to about 0.05 eV. A real tetragonal distortion also splits the eg pair, and this changes the outcome. A rank-2 tetragonal field moves $xy$ and $x^2-y^2$ by $-2\delta/3$, $xz$ and $yz$ by $+\delta/3$, and $z^2$ by $+2\delta/3$. Both d4 states then fall by about $2\delta/3$, so the margin stays near 0.25 eV. $E(3)$ is unchanged and $E(2)$ falls by about $\delta/3$, so the d3 gap drops by about $\delta$. The lowest multiplet excitations of the isolated t2g shell, $2J=1.2$ eV for d2 and $3J=1.8$ eV for d3, far exceed the thermal energy of 0.026 eV at 300 K, so using the ground terms of that shell is justified at that temperature. The spin-orbit levels within the d2 ground term span only about 0.045 eV and are thermally mixed.

## Computed values

```
Inputs: U = 5.00 eV, J = 0.60 eV, U' = 3.80 eV
t2g N=0: E = 0.000 eV, S = 0.0, L = 0.0
t2g N=1: E = 0.000 eV, S = 0.5, L = 1.0
t2g N=2: E = 3.200 eV, S = 1.0, L = 1.0
t2g N=3: E = 9.600 eV, S = 1.5, L = 0.0
t2g N=4: E = 22.200 eV, S = 1.0, L = 1.0
t2g N=5: E = 38.000 eV, S = 0.5, L = 1.0
t2g N=6: E = 57.000 eV, S = 0.0, L = 0.0
t2g charge gap d1: 3.200 eV
t2g charge gap d2: 3.200 eV
t2g charge gap d3: 6.200 eV
t2g charge gap d4: 3.200 eV
t2g charge gap d5: 3.200 eV
Extra gap of d3 over d2: 3.000 eV = 5.00 J
Gaps for J = -0.6 eV, d1 d2 d3: 3.800, 9.800, 3.800 eV
3d-like full d shell: U = 5.00, J = 0.60, 10Dq = 1.80 eV
  F0, F2, F4 = 4.111, 6.699, 4.187 eV
  K of parallel eg electron = 10.403 eV
  10Dq at d4 spin crossing, no mixing: 2.197 eV
  10Dq at d4 spin crossing, diagonalized: 2.053 eV
  spin of d4 ground state at this 10Dq: 2.0
  d1 gap: full 3.094 eV, t2g model 3.200 eV, change -0.106 eV
  d2 gap: full 3.412 eV, t2g model 3.200 eV, change +0.212 eV
  d3 gap: full 5.697 eV, t2g model 6.200 eV, change -0.503 eV
4d-like full d shell: U = 3.00, J = 0.30, 10Dq = 3.50 eV
  F0, F2, F4 = 2.556, 3.349, 2.093 eV
  K of parallel eg electron = 6.702 eV
  10Dq at d4 spin crossing, no mixing: 1.098 eV
  10Dq at d4 spin crossing, diagonalized: 1.026 eV
  spin of d4 ground state at this 10Dq: 1.0
  d1 gap: full 2.082 eV, t2g model 2.100 eV, change -0.018 eV
  d2 gap: full 2.137 eV, t2g model 2.100 eV, change +0.037 eV
  d3 gap: full 3.553 eV, t2g model 3.600 eV, change -0.047 eV
Neglected: xy lowered by 0.20 eV, spin-orbit constant 0.030 eV
  d1 gap change: distortion +0.200 eV, spin-orbit +0.0146 eV
  d2 gap change: distortion +0.000 eV, spin-orbit +0.0154 eV
  d3 gap change: distortion -0.200 eV, spin-orbit -0.0454 eV
Bandwidth (rough input): 2.00 eV
Gap minus bandwidth, d1 d2 d3: 1.20, 1.20, 4.20 eV
Ligand charge-transfer energy (rough input): 5.00 eV
t2g gap minus charge-transfer energy, d1 d2 d3: -1.80, -1.80, +1.20 eV
Thermal energy at 300 K: 0.0259 eV
Lowest multiplet excitation of d2: 1.200 eV
Lowest multiplet excitation of d3: 1.800 eV
```
